\section*{Deal-Grove oxidation of silicon: derivation, worked example and limits}

\section{The growth law}

A silicon wafer lies in a hot furnace through which oxygen flows. Its surface turns into silicon dioxide, and the new oxide separates the remaining silicon from the gas. Growth continues because oxygen molecules dissolve in the oxide, diffuse through it and react when they reach the silicon. The thicker the oxide, the longer the path, so growth slows down. The question is how the thickness $x$ depends on the time $t$, and which properties of the gas, the oxide and the interface set the pace.

\subsection{Geometry and assumptions}

The oxide is a flat layer, uniform in the two directions parallel to the surface. New oxide forms at its inner face, where it meets the silicon. Since oxide takes up more room than the silicon it replaces, the older oxide is pushed outward. It is taken to move as a rigid layer. Let $y$ be the depth below the outer surface, measured in the frame of the oxide. The outer surface then stays at $y=0$, and the silicon interface is at $y=x(t)$. Fluxes are counted as molecules per area and time, positive toward the silicon.

One neutral species carries the oxygen. Temperature $T$ and oxidant pressure $p$ in the bulk gas are constant. The oxidant neither reacts nor gets trapped inside the oxide, and its diffusivity $D$ there is constant. At the interface it reacts at a rate proportional to its concentration.

The algebra holds in any coherent system of units, atomic units included. The symbol $k$ denotes the rate constant of the interface reaction. Boltzmann's constant is written $k_B$ and enters through the energy $k_BT$.

\subsection{Transfer from the gas}

Let $p_s$ be the oxidant pressure next to the oxide surface. For an ideal gas the concentrations far from the surface and next to it are $p/k_BT$ and $p_s/k_BT$. The flux is taken as proportional to their difference, with a transfer coefficient $h_G$ that has the dimension of a velocity:
\begin{equation}
F=h_G\,\frac{p-p_s}{k_BT}.
\label{eq:gas}
\end{equation}
The other two processes take place in the oxide, so this flux should be written in terms of concentrations there. If the molecules dissolve without dissociating, and the outermost oxide is in equilibrium with the gas that touches it, Henry's law gives
\begin{equation}
C_0=Hp_s,\qquad C^*=Hp .
\label{eq:henry}
\end{equation}
Here $C_0$ is the actual concentration just inside the outer surface. The concentration $C^*$ is the one that the oxide would have in equilibrium with the bulk gas. Substituting $p=C^*/H$ and $p_s=C_0/H$ into \eqref{eq:gas},
\begin{equation}
F=h\,(C^*-C_0),\qquad h=\frac{h_G}{Hk_BT}.
\label{eq:F1}
\end{equation}
The factor $Hk_BT=C^*/(p/k_BT)$ is the ratio of the equilibrium concentration in the oxide to that in the gas. When the gas dissolves sparingly this ratio is small, and $h$ is much larger than $h_G$.

\subsection{Diffusion through the oxide}

Inside the oxide the concentration $C(y,t)$ obeys $\partial C/\partial t=D\,\partial^2C/\partial y^2$. Suppose that the profile adjusts to the present thickness much faster than the thickness changes. The time derivative can then be dropped:
\begin{equation}
\frac{d^2C}{dy^2}=0 .
\end{equation}
The second half of this text derives the error of this step. Two integrations give a straight line. Its two constants are fixed by $C(0)=C_0$ and $C(x)=C_i$, where $C_i$ is the concentration at the silicon interface:
\begin{equation}
C(y)=C_0-(C_0-C_i)\frac{y}{x}.
\end{equation}
Fick's law, $F=-D\,dC/dy$, turns the negative slope into a positive flux:
\begin{equation}
F=D\,\frac{C_0-C_i}{x}.
\label{eq:F2}
\end{equation}
It does not depend on $y$, so no oxidant accumulates anywhere in the layer.

\subsection{Reaction at the interface}

The first-order reaction consumes
\begin{equation}
F=kC_i
\label{eq:F3}
\end{equation}
molecules per area and time. The constant $k$ is a velocity, as are $h$ and $D/x$. The reverse reaction is neglected.

\subsection{Equating the three fluxes}

In the steady state the same flux passes through all three stages. Each of \eqref{eq:F1}, \eqref{eq:F2} and \eqref{eq:F3} can be solved for the concentration drop that drives it:
\begin{align}
C^*-C_0&=\frac{F}{h}, &
C_0-C_i&=\frac{Fx}{D}, &
C_i&=\frac{F}{k}.
\label{eq:drops}
\end{align}
When the three equations are added, $C_0$ and $C_i$ cancel on the left:
\begin{equation}
C^*=F\left(\frac1h+\frac xD+\frac1k\right).
\end{equation}
The stages act like resistances in series, and the one in the middle grows with the thickness. Hence
\begin{equation}
F=\frac{C^*}{1/k+1/h+x/D}.
\label{eq:flux}
\end{equation}
The interface concentration follows from $C_i=F/k$. Multiplying numerator and denominator by $k$,
\begin{equation}
\frac{C_i}{C^*}=\frac{1}{1+k/h+kx/D}.
\label{eq:Ci}
\end{equation}
If $k/h$ and $kx/D$ are both small, $C_i$ is close to $C^*$ and the reaction sets the pace. If $kx/D$ is much larger than $1+k/h$, the interface is nearly empty of oxidant and diffusion sets the pace.

\subsection{From flux to growth rate}

Let $N$ be the number of oxidant molecules built into unit volume of oxide. In a time $dt$, an area $S$ of interface consumes $FS\,dt$ molecules and gains an oxide volume $S\,dx$, which contains $NS\,dx$ of them. Therefore
\begin{equation}
N\frac{dx}{dt}=F .
\label{eq:count}
\end{equation}
In dry oxygen the reaction is $\mathrm{Si+O_2\to SiO_2}$, and $N$ equals the number density of SiO$_2$ units. In water vapour it is $\mathrm{Si+2H_2O\to SiO_2+2H_2}$, and $N$ is twice that density.

Insert \eqref{eq:flux} into \eqref{eq:count} and multiply numerator and denominator by $2D$:
\begin{equation}
\frac{dx}{dt}=\frac{2DC^*/N}{2x+2D(1/k+1/h)} .
\end{equation}
This suggests the two constants
\begin{equation}
A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N},
\label{eq:AB}
\end{equation}
with which the growth rate becomes
\begin{equation}
\frac{dx}{dt}=\frac{B}{2x+A}.
\label{eq:rate}
\end{equation}
The constant $A$ is a length, and $B$ is a length squared per time.

\subsection{Integration}

Let the thickness be $x_i$ at $t=0$. Separating the variables in \eqref{eq:rate} and integrating from the start to time $t$,
\begin{equation}
\int_{x_i}^{x}(2x'+A)\,dx'=\int_0^tB\,dt' .
\end{equation}
The left side is $x^2+Ax-x_i^2-Ax_i$, and the right side is $Bt$. Moving the initial terms to the right gives
\begin{equation}
x^2+Ax=B(t+\tau),\qquad \tau=\frac{x_i^2+Ax_i}{B}.
\label{eq:DG}
\end{equation}
The time $\tau$ is how long the same process, with the same $A$ and $B$, would need to grow $x_i$ on bare silicon. The initial oxide may have been made under other conditions. The value of $\tau$ then describes no real period, but \eqref{eq:DG} still holds, because \eqref{eq:rate} depends on the present thickness and not on how it was reached.

To solve for $x$, add $A^2/4$ to both sides and complete the square:
\begin{equation}
\left(x+\frac A2\right)^2=\frac{A^2}{4}+B(t+\tau).
\end{equation}
A thickness cannot be negative, so the positive root applies:
\begin{equation}
x=\frac A2\left[\sqrt{1+\frac{4B(t+\tau)}{A^2}}-1\right].
\label{eq:root}
\end{equation}

\subsection{Forms for computation}

For thin oxides \eqref{eq:root} subtracts two nearly equal numbers and loses digits. Write $R$ for the square root. Since $R-1=(R^2-1)/(R+1)$ and $R^2-1=4B(t+\tau)/A^2$,
\begin{equation}
x=\frac{2B(t+\tau)}{A+\sqrt{A^2+4B(t+\tau)}} ,
\label{eq:stable}
\end{equation}
which contains no subtraction.

The time needed to reach a given thickness follows from \eqref{eq:DG} without a root. With $x^2-x_i^2=(x-x_i)(x+x_i)$,
\begin{equation}
t=\frac{(x-x_i)(x+x_i+A)}{B}.
\label{eq:time}
\end{equation}
Setting $x=x_i+\Delta$ here gives
\begin{equation}
\Delta^2+(A+2x_i)\Delta=Bt .
\label{eq:step}
\end{equation}
The added oxide obeys the law for bare silicon with $A$ replaced by $A+2x_i$. This form suits a furnace programme made of several stages. The final thickness of one stage is the $x_i$ of the next, and each stage has its own $A$ and $B$. What carries over between stages is the thickness, not $\tau$.

Errors in the inputs are traced by taking the differential of $x^2+Ax-x_i^2-Ax_i=Bt$ at fixed $t$:
\begin{equation}
(2x+A)\,dx=t\,dB-(x-x_i)\,dA+(2x_i+A)\,dx_i .
\label{eq:sens}
\end{equation}
The last term shows that an error in the initial thickness shrinks during growth, by the factor $(2x_i+A)/(2x+A)$. A thicker spot grows more slowly, so the layer becomes more even.

\subsection{Thin and thick oxides}

For $x\ll A$ the term $x^2$ in \eqref{eq:DG} can be dropped, which leaves the linear estimate $x_{\rm lin}=(B/A)(t+\tau)$. For $x\gg A$ the term $Ax$ can be dropped, which leaves the parabolic estimate $x_{\rm par}=\sqrt{B(t+\tau)}$. Replacing $B(t+\tau)$ by $x^2+Ax$ in each gives their errors within the model:
\begin{equation}
\frac{x_{\rm lin}}{x}=1+\frac xA,\qquad
\frac{x_{\rm par}}{x}=\sqrt{1+\frac Ax}.
\label{eq:limits}
\end{equation}
Both estimates are too large. The linear one is within 1\,\% of $x$ if $x$ is below $0.01A$, the parabolic one if $x$ is above about $50A$. Between these two thicknesses, this accuracy requires the full law. The excess of the parabolic estimate is
\begin{equation}
x_{\rm par}-x=\frac{Ax}{\sqrt{x^2+Ax}+x}=\frac{A}{\sqrt{1+A/x}+1},
\end{equation}
which tends to $A/2$ for thick oxides. The relative error vanishes there, but the absolute one does not.

The length $A/2$ also marks the change of regime. By \eqref{eq:drops}, the drop across the oxide is $Fx/D$, and the other two drops sum to $F(1/k+1/h)=FA/(2D)$. They are equal at $x=A/2$. From there on, the resistance of diffusion exceeds the other two together.

\subsection{What each constant depends on}

The definitions \eqref{eq:AB} give
\begin{equation}
\frac BA=\frac{C^*}{N(1/k+1/h)} .
\label{eq:BA}
\end{equation}
The linear rate $B/A$ does not contain $D$, and the parabolic constant $B$ contains neither $k$ nor $h$. A change of the interface, such as another crystal face, thus alters $A$ but not $B$. If $D$, $k$, $h$ and $H$ do not depend on pressure, Henry's law makes $B$ and $B/A$ proportional to $p$ and leaves $A$ unchanged. Doubling the pressure then halves the time in \eqref{eq:time}, for fixed initial and final thickness. The condition on $h$ matters little when $h\gg k$. The other conditions are not fully met in dry oxygen: the measured linear rate rises more slowly than $p$, so doubling the pressure shortens the time by somewhat less than half.

\section{Numbers and range of validity}

\subsection{Symbols and results carried over}

The oxide has thickness $x$, and $x_i$ at $t=0$. The oxidant has diffusivity $D$ in the oxide, interface rate constant $k$ and gas-transfer coefficient $h=h_G/(Hk_BT)$. Its concentration in equilibrium with the bulk gas is $C^*=Hp$, and its actual concentrations at the outer and inner faces of the oxide are $C_0$ and $C_i$. Unit volume of oxide incorporates $N$ oxidant molecules. With steady diffusion,
\begin{gather}
x^2+Ax=B(t+\tau),\qquad \frac{dx}{dt}=\frac{B}{2x+A},\\
A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N},\qquad
\tau=\frac{x_i^2+Ax_i}{B}.
\end{gather}

\subsection{Constants for a dry oxidation}

Take a wafer with 25~nm of oxide in dry oxygen at 1273~K and 760~Torr. The inputs are round, rough values in the regime of a (111) silicon surface: $D=7\times10^{-9}$~cm$^2$/s, $k=9\times10^{-4}$~cm/s, $C^*=5\times10^{16}$~cm$^{-3}$ and $h_G=1$~cm/s. More digits are carried below than such inputs deserve, so that the arithmetic can be followed.

An oxide density of 2.2~g/cm$^3$ and a molar mass of 60.08~g/mol give $N=2.205\times10^{22}$~cm$^{-3}$, with one O$_2$ per SiO$_2$. The bulk gas contains $5.765\times10^{18}$ molecules per cm$^3$. Hence
\begin{equation}
Hk_BT=\frac{5\times10^{16}}{5.765\times10^{18}}=8.67\times10^{-3},\qquad
h=\frac{1}{8.67\times10^{-3}}=115~\text{cm/s}.
\end{equation}
The ratio $k/h=7.8\times10^{-6}$ is the share that gas transfer adds to $A$, relative to the share of the reaction. It would reach 1\,\% if $h_G$ fell to $7.8\times10^{-4}$~cm/s. The guess for $h_G$ therefore has no visible influence here. Then
\begin{align}
A&=\frac{2(7\times10^{-9})}{9\times10^{-4}}~\text{cm}
 =1.556\times10^{-5}~\text{cm}=155.6~\text{nm},\\
B&=\frac{2(7\times10^{-9})(5\times10^{16})}{2.205\times10^{22}}~\text{cm}^2/\text{s}
 =3.174\times10^{-14}~\text{cm}^2/\text{s}.
\end{align}
One cm$^2$ is $10^{14}$~nm$^2$ and one minute is 60~s, so $B=190.5$~nm$^2$/min. The linear rate is $B/A=1.224$~nm/min, and
\begin{equation}
\tau=\frac{25^2+155.6\times25}{190.5}~\text{min}=23.7~\text{min}.
\end{equation}

\subsection{Thickness against time}

After 60~min, $B(t+\tau)=190.5\times83.7=15945$~nm$^2$. With $A/2=77.8$~nm,
\begin{equation}
x=\left(\sqrt{77.8^2+15945}-77.8\right)\text{nm}=70.5~\text{nm}.
\end{equation}
Other times follow in the same way:
\begin{center}
\begin{tabular}{rrrr}
$t$ (min) & $x$ (nm) & $x_{\rm lin}$ (nm) & $x_{\rm par}$ (nm)\\
30 & 49.8 & 65.7 & 101.1\\
60 & 70.5 & 102.5 & 126.3\\
120 & 105.0 & 175.9 & 165.4\\
240 & 159.4 & 322.9 & 224.1
\end{tabular}
\end{center}
Neither limit is usable in this range. At 60~min the linear estimate exceeds $x$ by the fraction $x/A=0.45$, as \eqref{eq:limits} requires. The two estimates change order between 60 and 120~min. By \eqref{eq:limits} they are equal when $(1+u)^2=1+1/u$ with $u=x/A$. Dividing by $1+u$ gives $u(1+u)=1$, so $u=0.618$ and $x=96$~nm.

A thickness of 100~nm is reached after
\begin{equation}
t=\frac{(100-25)(100+25+155.6)}{190.5}~\text{min}=110.5~\text{min}.
\end{equation}
At that moment $kx/D=1.286$, so $C_i/C^*=1/2.286=0.4375$. More than half of the available concentration is spent on diffusion. The flux is $kC_i=1.97\times10^{13}$~cm$^{-2}$\,s$^{-1}$, and the growth rate is $190.5/355.6=0.536$~nm/min.

Each SiO$_2$ unit uses one silicon atom. A cubic cell of edge 5.43~angstrom holds eight atoms, which gives $4.997\times10^{22}$ atoms per cm$^3$. The silicon consumed is thus $2.205/4.997=0.441$ of the oxide thickness formed. If all expansion is normal to the surface, 100~nm of oxide reaches 44~nm below the original silicon surface and 56~nm above it.

\subsection{The error of steady diffusion}

The straight concentration profile is an approximation, since the interface moves while the oxidant diffuses. Its error is governed by
\begin{equation}
\varepsilon=\frac{C^*}{N},
\end{equation}
the dissolved oxidant per unit volume relative to the oxidant built into the oxide. To find the error, keep the time derivative and let gas transfer be fast, so that $C=C^*$ at $y=0$. At the interface, the arriving oxidant has two uses. Part of it reacts, and part fills the newly formed oxide with dissolved oxidant at concentration $C_i$:
\begin{equation}
-D\frac{\partial C}{\partial y}\bigg|_{y=x}=\left(k+\frac{dx}{dt}\right)C_i,
\qquad N\frac{dx}{dt}=kC_i .
\end{equation}

Define $Y=ky/D$, $X=kx/D$, $c=C/C^*$ and $\theta=\varepsilon k^2t/D$. The growth law gives $dx/dt=\varepsilon kc_i$, and therefore
\begin{equation}
\frac{dX}{d\theta}=\frac kD\,\frac{D}{\varepsilon k^2}\,\frac{dx}{dt}=c_i .
\end{equation}
In the diffusion equation the left side acquires the factor $\varepsilon k^2/D$ and the right side $D(k/D)^2=k^2/D$. The boundary condition is divided by $kC^*$. The problem becomes
\begin{equation}
\varepsilon\frac{\partial c}{\partial\theta}=\frac{\partial^2c}{\partial Y^2},\qquad
c(0)=1,\qquad
-\frac{\partial c}{\partial Y}\bigg|_{Y=X}=c_i+\varepsilon c_i^2 .
\label{eq:scaled}
\end{equation}

Once the initial profile has been forgotten, $c$ depends on time through $X$ alone. Write $c=c^{(0)}+\varepsilon c^{(1)}$ and compare powers of $\varepsilon$ at fixed $X$. At order zero the profile is linear:
\begin{equation}
c^{(0)}=1-\frac{Y}{1+X},\qquad c_i^{(0)}=\frac{1}{1+X}.
\end{equation}
This is the steady solution used before. At first order its time derivative is the source:
\begin{equation}
\frac{\partial^2c^{(1)}}{\partial Y^2}
=\frac{dX}{d\theta}\frac{\partial c^{(0)}}{\partial X}
=\frac{1}{1+X}\,\frac{Y}{(1+X)^2}=\frac{Y}{(1+X)^3}.
\end{equation}
Since $c^{(1)}(0)=0$, two integrations leave one constant $a$:
\begin{equation}
c^{(1)}=\frac{Y^3}{6(1+X)^3}+aY .
\end{equation}
The first-order part of the boundary condition is $-\partial c^{(1)}/\partial Y=c_i^{(1)}+(c_i^{(0)})^2$ at $Y=X$, or
\begin{equation}
-\frac{X^2}{2(1+X)^3}-a=\frac{X^3}{6(1+X)^3}+aX+\frac{1}{(1+X)^2}.
\end{equation}
Collecting $a$ on one side,
\begin{equation}
a=-\frac{X^3/6+X^2/2+X+1}{(1+X)^4}.
\end{equation}
Insert this into $c^{(1)}$ at $Y=X$ and use the common denominator $(1+X)^4$. The first term has the numerator $X^3/6+X^4/6$. The second subtracts $X^4/6+X^3/2+X^2+X$. The fourth powers cancel:
\begin{equation}
c_i^{(1)}=-\frac{X^3/3+X^2+X}{(1+X)^4}.
\end{equation}
The growth rate is proportional to $c_i$. Its relative change at fixed thickness is $\varepsilon c_i^{(1)}/c_i^{(0)}$. Because $X^3+3X^2+3X=(1+X)^3-1$,
\begin{equation}
\frac{\delta(dx/dt)}{dx/dt}
=-\frac{\varepsilon}{3}\left[1-\frac{1}{(1+X)^3}\right].
\label{eq:correction}
\end{equation}
Growth is slightly slower than the steady law predicts, because some oxidant stays dissolved. It fills the newly formed oxide and also raises the concentration in the older oxide, where the profile becomes flatter as the layer thickens. To first order in $\varepsilon$ and with fast gas transfer, the reduction stays below $\varepsilon/3$.

The full problem \eqref{eq:scaled} was also solved numerically for the exaggerated value $\varepsilon=0.02$, with $h/k=10^6$, starting at $X=0.2$ from the steady profile. At $X=1.00$, 2.99 and 7.97 the rate changed by $-0.578$, $-0.650$ and $-0.660$\,\%. Equation \eqref{eq:correction} gives $-0.583$, $-0.656$ and $-0.666$\,\%. The remaining differences are below $\varepsilon^2=0.04\,\%$, which is compatible with the omitted second order. A second solution had slow gas transfer, $h=2k$, with $\varepsilon=0.001$ and the same starting thickness. At the three times compared, its thickness differed from the growth law by at most $2.1\times10^{-4}$ of the thickness.

In the example $\varepsilon=2.3\times10^{-6}$, and the bound $\varepsilon/3$ is $8\times10^{-7}$. The diffusion time $x^2/(2D)$ at 100~nm is 7.1~ms, while growth takes minutes. The profile also follows changes of furnace conditions that are slow compared with this diffusion time (it grows as $x^2$, from milliseconds at 100~nm to about 0.7~s at 1~$\mu$m for the same $D$), which justifies treating successive stages by \eqref{eq:step}.

\subsection{Larger effects left out}

Thin oxides in dry oxygen grow faster than the law states. As a rough measure, add to the growth rate a term $4(B/A)e^{-x/\ell}$ with $\ell=7$~nm. This form is assumed, not derived. Starting from 25~nm, it adds 0.77~nm in 60~min. Starting from bare silicon, it raises the thickness after 60~min from 54.4 to 62.4~nm. At $x=3\ell$ the added term is still 25\,\% of the plain growth rate, and at $5\ell$ it is 4\,\%. With this term, the plain rate is thus a fair description above about $5\ell$, or 35~nm, and a poor one for oxides of a few nanometres. A thickness computed from bare silicon still lacks the early growth. An effective $x_i$ fitted to thicker oxides can absorb the early growth, but it is then a fit parameter and not an oxide present at the start.

The crystal face matters more in this example. On a (100) surface $k$ is smaller by a factor of roughly 1.7. With $B$, $x_i$ and the time of 60~min held fixed, the thickness falls from 70.5 to 57.9~nm, a change of $-18\,\%$ relative to the (111) value.

Temperature acts on both constants. Let $B$ and $B/A$ follow Arrhenius laws with rough activation energies $E$ of 1.2 and 2.0~eV. A rise from $T$ to $T+\delta T$ multiplies each by
\begin{equation}
\exp\left[\frac{E}{k_B}\left(\frac1T-\frac{1}{T+\delta T}\right)\right].
\end{equation}
For $\delta T=5$~K, $B$ rises by 4.4\,\% and $B/A$ by 7.4\,\%. Hence $A$ changes by the factor $1.044/1.074=0.972$. The differential \eqref{eq:sens} with $dB=8.3$~nm$^2$/min, $dA=-4.4$~nm and $dx_i=0$ gives
\begin{equation}
dx=\frac{60\times8.3+45.5\times4.4}{2\times70.5+155.6}~\text{nm}=2.4~\text{nm}
\end{equation}
after 60~min, in agreement with the direct evaluation, 2.37~nm.

\subsection{The model beside a real furnace}

For dry oxidation of a (111) surface near 1000~$^\circ$C at atmospheric pressure, $B$ is roughly 0.01~$\mu$m$^2$/h and $A$ is between one and two tenths of a micrometre. The example, with 0.0114~$\mu$m$^2$/h and 0.156~$\mu$m, lies in this regime. Its $h_G$ is a guess, but one without visible effect, as shown above. For (100) wafers the (111) value of $k$ is too large; correcting it gives the shift of $-12.6$~nm found above. Thin gate oxides grow faster in dry oxygen than the law states. For them it should be replaced by a rate equation with a measured thin-oxide term. Heavy doping, stress in the oxide and traces of water also change the constants. They are not sized here, so the example applies to lightly doped, flat wafers in dry gas.

For use in a process calculation, $A$ and $B$ should be fitted to oxides grown on the same crystal face, in the same gas and over the thickness range of interest. Such a fit separates $B$ from $B/A$ only if the measured thicknesses span a wide enough range. Over a narrow range, small errors in the thickness can shift both constants strongly, although the fitted curve still follows the data. Even a good fit does not determine $D$, $k$ and $C^*$ separately, because \eqref{eq:AB} contains them in two combinations. The numerical output lists the values used here.

\section*{Numbers as computed}
\begin{verbatim}
temperature 1273 K, pressure 760 Torr
diffusivity D = 7.0e-09 cm2/s
interface rate constant k = 9.0e-04 cm/s
equilibrium concentration Cstar = 5.0e+16 cm^-3
gas transfer coefficient hG = 1.0 cm/s
oxide density 2.2 g/cm3, molar mass 60.08 g/mol
molecules per oxide volume N = 2.2052e+22 cm^-3
Henry constant H = 6.579e+13 cm^-3/Torr
bulk gas concentration = 5.765e+18 cm^-3
H kT = 8.673e-03 (no unit), h = 115.3 cm/s
k/h = 7.81e-06 (no unit)
hG at which k/h = 0.01: 7.8e-04 cm/s
A = 1.5556e-05 cm = 155.6 nm, A/2 = 77.8 nm
B = 3.1743e-14 cm2/s = 190.5 nm2/min
B/A = 1.224 nm/min
initial oxide xi = 25 nm, tau = 23.70 min
t = 30 min: x = 49.8 nm, linear estimate 65.7 nm, parabolic estimate 101.1 nm
t = 60 min: x = 70.5 nm, linear estimate 102.5 nm, parabolic estimate 126.3 nm
t = 120 min: x = 105.0 nm, linear estimate 175.9 nm, parabolic estimate 165.4 nm
t = 240 min: x = 159.4 nm, linear estimate 322.9 nm, parabolic estimate 224.1 nm
time to reach 100 nm: 110.5 min
at 100 nm: flux = 1.969e+13 cm^-2 s^-1
at 100 nm: Ci/Cstar = 0.4375, 1 - C0/Cstar = 3.41e-06
at 100 nm: growth rate = 0.536 nm/min
silicon lattice constant 5.43 angstrom, atom density 4.997e+22 cm^-3
silicon consumed per oxide thickness = 0.441 (no unit)
eps = Cstar/N = 2.27e-06, bound eps/3 = 7.6e-07 (no unit)
diffusion time x^2/(2D) at 100 nm: 7.1 ms
thin-oxide extra rate: 4 B/A at x = 0, decay length 7 nm
its gain in 60 min from 25 nm: 0.77 nm
from bare silicon: 54.4 nm without it, 62.4 nm with it
(100) wafer, k smaller by 1.7: x = 57.9 nm after 60 min, change -12.6 nm
activation energies: B 1.2 eV, B/A 2.0 eV
5 K hotter: B up 4.4 %, B/A up 7.4 %, x up 2.37 nm
moving-boundary test, eps = 0.001: largest relative thickness error 2.1e-04
eps = 0.02, X = 1.00: rate shift -0.578 % computed, -0.583 % formula
eps = 0.02, X = 2.99: rate shift -0.650 % computed, -0.656 % formula
eps = 0.02, X = 7.97: rate shift -0.660 % computed, -0.666 % formula
\end{verbatim}
